# Crossover Temperature for Hydrogen Tunnelling at a Migration Saddle: verification in Python

```python
"""
Result under test: deep tunnelling through a smooth saddle sets in at
    T_c = hbar*omega_b/(2*pi*k_B),
where i*omega_b is the imaginary angular frequency of the saddle.
A saddle wavenumber of 1000 per cm gives about 229 K.

Symbols: barrier V0*sech(x/L)^2 with top curvature -m*omega_b^2;
v0 = V0/(hbar*omega_b); kappa = thermal flux / classical flux;
W = action of the closed path under the barrier, in units of hbar.
Reduced units in the wave and path tests: hbar = m = omega_b = 1.
The parameters are round model values, not a computed material property.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# ---------- inputs ----------
wavenumber = 1000.0          # saddle, 1/cm
barrier_eV = 0.7
well_wavenumber = 1000.0     # initial well, 1/cm
friction_wavenumber = 200.0  # lattice friction, 1/cm
field_MV_cm = 3.0

kB_eV = sc.k / sc.e
omega_b = 2 * np.pi * sc.c * wavenumber * 100
quantum_eV = sc.hbar * omega_b / sc.e
T_c = sc.hbar * omega_b / (2 * np.pi * sc.k)
v0 = barrier_eV / quantum_eV
curvature = sc.m_p * omega_b**2
length = np.sqrt(2 * barrier_eV * sc.e / curvature)
L = np.sqrt(2 * v0)          # barrier length in reduced units


# ---------- crossover from a discretised imaginary-time path ----------
def path_crossover(mass, beads):
    """Temperature at which the first non-uniform path mode turns unstable."""
    spring = 2 * np.eye(beads)
    index = np.arange(beads)
    spring[index, (index + 1) % beads] -= 1
    spring[index, (index - 1) % beads] -= 1

    def second_eigenvalue(T):
        stiffness = mass * (beads * sc.k * T / sc.hbar)**2 / curvature
        hessian = stiffness * spring - np.eye(beads)
        return np.linalg.eigvalsh(hessian)[1]

    return brentq(second_eigenvalue, 50, 600, xtol=1e-7)


T_path_64 = path_crossover(sc.m_p, 64)
T_path_192 = path_crossover(sc.m_p, 192)
assert abs(T_path_192 / T_c - 1) < 1e-4   # bead error scales as 1/beads^2
assert abs(T_path_192 - T_c) < abs(T_path_64 - T_c)
assert abs(T_c - 229) < 0.5
m_deuteron = sc.physical_constants["deuteron mass"][0]
T_deuteron = T_c * np.sqrt(sc.m_p / m_deuteron)
assert abs(path_crossover(m_deuteron, 192) / T_deuteron - 1) < 1e-4


# ---------- transmission from the Schroedinger equation ----------
def barrier(x):
    return v0 / np.cosh(x / L)**2


def parabola(x):
    return -0.5 * x**2


def solved_transmission(potential, energy, edge):
    """Start with an outgoing wave on the right; find the incoming one."""
    def local_wave(x):
        k = np.sqrt(2 * (energy - potential(x)))
        slope = (potential(x + 1e-4) - potential(x - 1e-4)) / 2e-4
        return k, -slope / k

    k, dk = local_wave(edge)
    psi = k**-0.5
    start = np.array([psi, (1j * k - dk / (2 * k)) * psi], dtype=complex)
    result = solve_ivp(
        lambda x, y: [y[1], -2 * (energy - potential(x)) * y[0]],
        (edge, -edge), start, method="DOP853", rtol=1e-9, atol=1e-11)
    assert result.success
    psi, dpsi = result.y[:, -1]
    k, dk = local_wave(-edge)
    incoming = (dpsi + (dk / (2 * k) + 1j * k) * psi) / (2j * k)
    return 1 / (k * abs(incoming)**2)


for energy in (-0.5, 0.0, 0.3):
    formula = 1 / (1 + np.exp(-2 * np.pi * energy))
    solved = solved_transmission(parabola, energy, 12.0)
    assert abs(solved / formula - 1) < 1e-3   # finite-edge wave error


def action(energy):
    return 4 * np.pi * (v0 - np.sqrt(v0 * energy))


def transmission(energy):
    return 1 / (1 + np.exp(action(energy)))


wave_errors = []
for energy in (0.6 * v0, 0.9 * v0, 1.1 * v0):
    solved = solved_transmission(barrier, energy, 8 * L)
    wave_errors.append(abs(transmission(energy) / solved - 1))
uniform_error = max(wave_errors)
assert uniform_error < 0.10   # next semiclassical order is about 1/(8*v0/pi)


# ---------- period and action of paths in the inverted barrier ----------
def path_period(inverted, amplitude):
    def integrand(angle):
        drop = inverted(amplitude) - inverted(amplitude * np.sin(angle))
        return 4 * amplitude * np.cos(angle) / np.sqrt(2 * drop)
    return quad(integrand, 0, np.pi / 2, epsabs=1e-8)[0]


def numerical_action(energy):
    turning = L * np.arccosh(np.sqrt(v0 / energy))

    def integrand(angle):
        height = barrier(turning * np.sin(angle)) - energy
        return (4 * turning * np.cos(angle)
                * np.sqrt(2 * max(height, 0.0)))
    return quad(integrand, 0, np.pi / 2, epsabs=1e-9)[0]


for share in (0.2, 0.5, 0.9):
    energy = share * v0
    turning = L * np.arccosh(np.sqrt(1 / share))
    period = path_period(lambda x: -barrier(x), turning)
    assert abs(period / (2 * np.pi / np.sqrt(share)) - 1) < 1e-5
    assert abs(numerical_action(energy) / action(energy) - 1) < 1e-6

# A barrier steeper than a parabola has shorter periods, hence
# periodic tunnelling paths above T_c.
steep_period = path_period(lambda x: 0.5 * x**2 + 0.1 * x**4, 1.0)
T_steep = T_c * 2 * np.pi / steep_period
assert T_steep > T_c

T_low = 150.0
ratio_low = T_low / T_c
best = minimize_scalar(
    lambda e: 2 * np.pi / ratio_low * e + numerical_action(e),
    bounds=(0.05 * v0, 0.98 * v0), method="bounded",
    options={"xatol": 1e-7})
E_star = barrier_eV * ratio_low**2
exponent_low = 2 * np.pi * v0 * (2 - ratio_low)
assert abs(best.x * quantum_eV / E_star - 1) < 1e-3
assert abs(best.fun / exponent_low - 1) < 1e-6


# ---------- thermal flux ----------
def parabolic_flux(a, lower, upper):
    return quad(lambda x: a * np.exp(-a * x) / (1 + np.exp(-x)),
                lower, upper, limit=300)[0]


def parabolic_kappa(T):
    return np.pi * T_c / T / np.sin(np.pi * T_c / T)


for T in (300.0, 425.0):
    a = T_c / T
    total = parabolic_flux(a, -120, 0) + parabolic_flux(a, 0, 120)
    assert abs(total / parabolic_kappa(T) - 1) < 1e-6
below_half = parabolic_flux(0.5, -120, 0)
share_2Tc = below_half / (below_half + parabolic_flux(0.5, 0, 120))
assert abs(share_2Tc - 0.5) < 1e-6


def barrier_flux(T):
    """kappa and share of flux below the top for the finite barrier."""
    beta = 2 * np.pi * T_c / T
    parts = []
    for low, high in ((0.0, v0), (v0, v0 + 12)):
        e = np.linspace(low, high, 20001)
        flux = beta * np.exp(-beta * (e - v0)) * transmission(e)
        parts.append(simpson(flux, x=e))
    return sum(parts), parts[0] / sum(parts)


def log_rate_factor(beta_eV):
    T = 1 / (kB_eV * beta_eV)
    return np.log(barrier_flux(T)[0]) - beta_eV * barrier_eV


def apparent_energy(T):
    beta = 1 / (kB_eV * T)
    step = 1e-3 * beta
    return -(log_rate_factor(beta + step)
             - log_rate_factor(beta - step)) / (2 * step)


Ea_low_formula = E_star + kB_eV * T_low / 2
assert abs(apparent_energy(T_low) - Ea_low_formula) < 0.003
assert barrier_flux(T_c)[1] > 0.5
assert np.isfinite(barrier_flux(T_c)[0])

# ---------- neglected effects ----------
# Friction: explicit oscillator bath, unstable mode by diagonalisation.
gamma = friction_wavenumber / wavenumber
mu = np.sqrt(1 + gamma**2 / 4) - gamma / 2
n_bath = 200
angles = (np.arange(n_bath) + 0.5) * np.pi / (2 * n_bath)
bath = np.tan(angles)
spacing = (1 + bath**2) * np.pi / (2 * n_bath)
coupling = bath * np.sqrt(2 * gamma * spacing / np.pi)
hessian = np.diag(np.concatenate(([-1.0], bath**2)))
hessian[0, 0] += np.sum((coupling / bath)**2)
hessian[0, 1:] = hessian[1:, 0] = -coupling
mu_bath = np.sqrt(-np.linalg.eigvalsh(hessian)[0])
assert abs(mu_bath / mu - 1) < 1e-4
T_friction = mu * T_c

# Field: the tilt moves the saddle and changes its curvature.
field_drop_eV = field_MV_cm * 1e8 * length
tilt = field_drop_eV / barrier_eV
saddle = brentq(lambda y: -2 * np.tanh(y) / np.cosh(y)**2 - tilt, -0.3, 0.3)
sech2 = 1 / np.cosh(saddle)**2
second = 4 * sech2 * np.tanh(saddle)**2 - 2 * sech2**2
field_shift = T_c * (np.sqrt(-second / 2) - 1)
assert abs(field_shift / (-T_c * tilt**2 / 2) - 1) < 0.05

# Quantum statistics of the initial well, by an explicit level sum.
u_well = sc.h * sc.c * well_wavenumber * 100 / (sc.k * T_c)
levels = np.arange(200) + 0.5
well_factor = 1 / (u_well * np.sum(np.exp(-u_well * levels)))
assert abs(well_factor / (2 * np.sinh(u_well / 2) / u_well) - 1) < 1e-10
zero_point_eV = sc.h * sc.c * well_wavenumber * 100 / (2 * sc.e)
T_floor = T_c * np.sqrt(zero_point_eV / barrier_eV)
attempt = sc.c * well_wavenumber * 100

# ---------- output ----------
print(f"Saddle wavenumber: {wavenumber:.0f} 1/cm")
print(f"Saddle angular frequency: {omega_b:.4e} rad/s")
print(f"Saddle quantum hbar*omega_b: {quantum_eV:.5f} eV")
print(f"Crossover T_c: {T_c:.2f} K")
print(f"Thermal energy at T_c: {1000 * kB_eV * T_c:.2f} meV")
print(f"T_c from path, 64 beads: {T_path_64:.3f} K")
print(f"T_c from path, 192 beads: {T_path_192:.3f} K")
print(f"Shift from 64 to 192 beads: {T_path_192 - T_path_64:.3f} K")
print(f"Deuteron T_c, same curvature: {T_deuteron:.1f} K")
print(f"Half-flux temperature 2*T_c, parabola: {2 * T_c:.1f} K")
print(f"Flux share below top at 2*T_c, parabola: {share_2Tc:.4f}")
print(f"Barrier height V0: {barrier_eV:.2f} eV")
print(f"V0/(hbar*omega_b): {v0:.3f}")
print(f"Magnitude of saddle curvature: {curvature:.2f} N/m")
print(f"Barrier length L: {length * 1e9:.4f} nm")
print(f"Largest error of uniform transmission: {100 * uniform_error:.1f} %")
print(f"Well wavenumber: {well_wavenumber:.0f} 1/cm")
print(f"Attempt frequency: {attempt:.3e} 1/s")
for T in (300.0, 425.0):
    print(f"Parabolic kappa at {T:.0f} K: {parabolic_kappa(T):.3f}")
print("Finite barrier: T (K), kappa, share below top, Ea (eV),")
print("  classical hop rate (1/s), hop rate with tunnelling (1/s)")
for T in (425.0, 300.0, T_c, T_low):
    kappa, share = barrier_flux(T)
    classical = attempt * np.exp(-barrier_eV / (kB_eV * T))
    print(f"  {T:.1f}  {kappa:.3f}  {share:.3f}  {apparent_energy(T):.3f}"
          f"  {classical:.2e}  {kappa * classical:.2e}")
print(f"Instanton energy at {T_low:.0f} K: {E_star:.3f} eV")
print(f"Instanton exponent at {T_low:.0f} K: {exponent_low:.2f}")
print(f"Classical exponent at {T_low:.0f} K: "
      f"{barrier_eV / (kB_eV * T_low):.2f}")
print(f"E* + kT/2 at {T_low:.0f} K: {Ea_low_formula:.3f} eV")
print(f"Friction: {friction_wavenumber:.0f} 1/cm")
print(f"T_c with friction: {T_friction:.1f} K")
print(f"Field: {field_MV_cm:.1f} MV/cm")
print(f"Field energy over length L: {1000 * field_drop_eV:.1f} meV")
print(f"T_c shift by field: {field_shift:.3f} K")
print(f"Rate factor from quantum well at T_c: {well_factor:.2f}")
print(f"Well zero-point energy: {1000 * zero_point_eV:.1f} meV")
print(f"E* equals well zero-point energy at: {T_floor:.0f} K")
print("Steep barrier x^2/2 + 0.1 x^4 (reduced units), amplitude 1:")
print(f"  tunnelling path exists at: {T_steep:.1f} K")
print(f"T_c change for 10 % in saddle frequency: {0.1 * T_c:.1f} K")
print("all tests passed")
```

It prints:

```
Saddle wavenumber: 1000 1/cm
Saddle angular frequency: 1.8837e+14 rad/s
Saddle quantum hbar*omega_b: 0.12398 eV
Crossover T_c: 228.99 K
Thermal energy at T_c: 19.73 meV
T_c from path, 64 beads: 229.080 K
T_c from path, 192 beads: 228.999 K
Shift from 64 to 192 beads: -0.082 K
Deuteron T_c, same curvature: 162.0 K
Half-flux temperature 2*T_c, parabola: 458.0 K
Flux share below top at 2*T_c, parabola: 0.5000
Barrier height V0: 0.70 eV
V0/(hbar*omega_b): 5.646
Magnitude of saddle curvature: 59.35 N/m
Barrier length L: 0.0615 nm
Largest error of uniform transmission: 6.7 %
Well wavenumber: 1000 1/cm
Attempt frequency: 2.998e+13 1/s
Parabolic kappa at 300 K: 3.542
Parabolic kappa at 425 K: 1.705
Finite barrier: T (K), kappa, share below top, Ea (eV),
  classical hop rate (1/s), hop rate with tunnelling (1/s)
  425.0  1.637  0.527  0.660  1.50e+05  2.46e+05
  300.0  2.998  0.757  0.631  5.22e+01  1.56e+02
  229.0  9.579  0.928  0.568  1.18e-02  1.13e-01
  150.0  10739.321  1.000  0.307  9.08e-11  9.75e-07
Instanton energy at 150 K: 0.300 eV
Instanton exponent at 150 K: 47.71
Classical exponent at 150 K: 54.15
E* + kT/2 at 150 K: 0.307 eV
Friction: 200 1/cm
T_c with friction: 207.2 K
Field: 3.0 MV/cm
Field energy over length L: 18.4 meV
T_c shift by field: -0.080 K
Rate factor from quantum well at T_c: 3.68
Well zero-point energy: 62.0 meV
E* equals well zero-point energy at: 68 K
Steep barrier x^2/2 + 0.1 x^4 (reduced units), amplitude 1:
  tunnelling path exists at: 260.8 K
T_c change for 10 % in saddle frequency: 22.9 K
all tests passed
```
